\section*{Width of an isolated step bunch on a stressed surface}

\section*{Problem}

A coherently strained film has a vicinal surface carrying $N$ straight, parallel steps of height $h$, all descending in the same direction. They form one bunch, far from any other. Film and substrate are isotropic with the same Young modulus $E_Y$ and Poisson ratio $\nu$; the film carries a misfit stress $\sigma$. Slopes are small and thermal wandering is at first ignored.

\begin{enumerate}
\item[(a)] Show that the energy per unit step length is, up to a constant,
\begin{equation}
E=\sum_{i<j}\left[\alpha_1\ln d_{ij}+\frac{\alpha_2}{d_{ij}^{2}}\right],\qquad d_{ij}=|x_i-x_j|,
\label{E}
\end{equation}
and find $\alpha_1$.
\item[(b)] Estimate how the width $w$ (first step to last) and the mean spacing $w/(N-1)$ depend on $N$.
\item[(c)] Find the true equilibrium positions and judge the estimate.
\item[(d)] Evaluate a bunch of ten steps on GaN with misfit strain $\varepsilon=0.01$, and size the main neglected effects. Rough typical values are $E_Y=300$ GPa (which converts to 1.8725 eV/\AA$^3$), $\nu=0.2$, $h=2.6$ \AA, an in-plane lattice spacing of 3.2 \AA\ and a growth temperature of 1300 K. Round model values are $\alpha_2=0.5$ eV\,\AA\ and step stiffness $\beta=0.2$ eV/\AA.
\end{enumerate}

The algebra is in atomic units. No $\hbar$, electron mass or charge enters, so the formulas can be evaluated directly in eV and \AA.

\section*{Solution}

\subsection*{(a) Where the two interactions come from}

Let the surface profile be $H(x)$ and the surface displacement along $x$ be $u(x)$. Stretching the stressed material by $u'$ changes its energy by $\int\sigma H u'\,dx=-\int\sigma H'u\,dx$, after integration by parts. The profile thus acts as a shear load $f=\sigma H'$, and each step carries a line force of magnitude $F=\sigma h$, with the same sign for all steps.

For a load $f\cos kx$ on the half-space $z<0$, take the stress function $\phi=Cze^{kz}\sin kx$, with $\sigma_{xx}=\phi_{zz}$, $\sigma_{zz}=\phi_{xx}$, $\sigma_{xz}=-\phi_{xz}$. It is biharmonic, because $\nabla^2\phi=2kCe^{kz}\sin kx$ is harmonic, and it gives $\sigma_{zz}=0$ at $z=0$. There $\sigma_{xz}=-Ck\cos kx$, so $C=-f/k$, and $\sigma_{xx}=2kC\sin kx=-2f\sin kx$. In plane strain $u'=(1-\nu^2)\sigma_{xx}/E_Y$, hence
\begin{equation}
u=\frac{2(1-\nu^2)}{E_Yk}\,f\cos kx .
\end{equation}
A line force is $F\delta(x)=(F/\pi)\int_0^\infty\cos kx\,dk$. With $c=2(1-\nu^2)/(\pi E_Y)$, its displacement obeys
\begin{equation}
u'(x)=-cF\int_0^\infty \sin kx\,dk=-\frac{cF}{x},\qquad u=-cF\ln|x|+\text{const},
\end{equation}
where the integral is the limit $\eta\to0$ of $\int_0^\infty e^{-\eta k}\sin kx\,dk=x/(x^2+\eta^2)$.

The elastic energy stored in a linear body is half the load work, so relaxation changes the total energy by $-\int fu\,dx+\frac12\int fu\,dx=-\frac12\int fu\,dx$. For two steps the cross term occurs twice and gives $-Fu(d)=cF^2\ln d+\text{const}$. Therefore
\begin{equation}
\alpha_1=cF^2=\frac{2(1-\nu^2)}{\pi E_Y}\,\sigma^2h^2 .
\end{equation}
The energy rises with $d$: the steps attract.

Each step also carries a force dipole $D$, modelled as forces $\pm D/\delta$ at $\pm\delta/2$. Two dipoles contribute
\begin{equation}
c\frac{D^2}{\delta^2}\left[2\ln d-\ln(d+\delta)-\ln(d-\delta)\right]
=-c\frac{D^2}{\delta^2}\ln\!\left(1-\frac{\delta^2}{d^2}\right)\to\frac{cD^2}{d^2},
\end{equation}
so $\alpha_2=cD^2$. The force on one step and the dipole on the other give $+cFD/d$ and, with the roles exchanged, $-cFD/d$; these cancel for identical steps. The one length in the problem is
\begin{equation}
s=\sqrt{\alpha_2/\alpha_1}=D/F .
\end{equation}

\subsection*{(b) The estimate}

Give all gaps the same value $l$. There are $N-k$ pairs at separation $kl$, so, up to a constant,
\begin{equation}
E(l)=\alpha_1\frac{N(N-1)}{2}\ln l+\frac{\alpha_2S}{l^2},\qquad S=\sum_{k=1}^{N-1}\frac{N-k}{k^2}.
\end{equation}
Setting $dE/dl=0$ gives $\alpha_1N(N-1)/(2l)=2\alpha_2S/l^3$, or
\begin{equation}
l^2=\frac{4s^2S}{N(N-1)} .
\end{equation}
For large $N$, $S\simeq N\sum_k k^{-2}=\pi^2N/6$, since the remaining sum $\sum_k k^{-1}$ grows only logarithmically. Thus
\begin{equation}
l\simeq\pi s\sqrt{\frac{2}{3N}}\propto N^{-1/2},\qquad w\simeq Nl\simeq\pi s\sqrt{\frac{2N}{3}}\propto N^{1/2}.
\label{est}
\end{equation}
The attraction is long-ranged, and all $N^2/2$ pairs contribute to it. The repulsion is dominated by near neighbours, whose number is proportional to $N$. Adding steps therefore reduces the spacing, although the bunch as a whole grows wider.

\subsection*{(c) The true equilibrium}

Equal gaps do not balance the force on each step. Measure lengths in $s$ and energies in $\alpha_1$, and define
\begin{equation}
W=\tfrac12\sum_ix_i^2-\sum_{i<j}\ln d_{ij},\qquad
g_i=\frac{\partial W}{\partial x_i}=x_i-\sum_{j\ne i}\frac{1}{x_i-x_j}.
\end{equation}
In $\frac12\sum_i g_i^2$, the product of the two parts of $g_i$ gives $-N(N-1)/2$, because each pair contributes $(x_i-x_j)/(x_i-x_j)=1$. The squared sum gives $\sum_{i<j}d_{ij}^{-2}$ plus terms with three different steps. These vanish, since
\begin{equation}
\frac{1}{(a-b)(a-c)}+\frac{1}{(b-a)(b-c)}+\frac{1}{(c-a)(c-b)}
=-\frac{(b-c)+(c-a)+(a-b)}{(a-b)(b-c)(c-a)}=0 .
\end{equation}
Hence $\sum_{i<j} d_{ij}^{-2}=\frac12\sum_i g_i^2-\frac12\sum_i x_i^2+N(N-1)/2$. Adding $\sum_{i<j}\ln d_{ij}=\frac12\sum_i x_i^2-W$ gives
\begin{equation}
E=\tfrac12\sum_ig_i^2-W+\tfrac12N(N-1).
\end{equation}
The second derivatives of $W$ are $1+\sum_{j\ne i}d_{ij}^{-2}$ on the diagonal and $-d_{ij}^{-2}$ off it, so
\begin{equation}
\frac{\partial E}{\partial x_i}=\sum_j\frac{\partial^2W}{\partial x_i\partial x_j}g_j-g_i=\sum_{j\ne i}\frac{g_i-g_j}{d_{ij}^2}.
\end{equation}
At equilibrium this is zero. Multiplying by $g_i$ and summing gives $\sum_{i<j}(g_i-g_j)^2/d_{ij}^2=0$, so all $g_i$ are equal. A shift of the origin makes them zero:
\begin{equation}
x_i=\sum_{j\ne i}\frac{1}{x_i-x_j}.
\label{st}
\end{equation}

Let $p(x)=\prod_i(x-x_i)$. At a zero, $p''(x_i)/p'(x_i)=2\sum_{j\ne i}(x_i-x_j)^{-1}=2x_i$. The polynomial $p''-2xp'$ has degree $N$, vanishes at all $N$ zeros and has leading coefficient $-2N$, so
\begin{equation}
p''-2xp'+2Np=0 .
\end{equation}
This is Hermite's equation: the steps sit at $s$ times the zeros of $H_N$. Every pair energy $\ln d+d^{-2}$ is bounded below and diverges at contact and at infinite separation. A minimum therefore exists, and this single equilibrium, unique up to translation, is the global one. Direct minimization of (\ref{E}) from irregular gaps, for $N=2$, 5, 10, 20 and 40, reached the Hermite zeros with a largest deviation of $2\times10^{-14}s$.

Multiplying (\ref{st}) by $x_i$ and summing gives $\sum_i x_i^2=N(N-1)/2$. The root-mean-square half-width is thus $s\sqrt{(N-1)/2}$ for every $N$.

For the end-to-end width at large $N$, use a step density $\rho(x)$ in ordinary units. Locally equal gaps $1/\rho$ give a repulsion energy $\alpha_2\rho^3\sum_k k^{-2}=\pi^2\alpha_2\rho^3/6$ per unit length. Varying the total energy at fixed $N$ and differentiating the result with respect to $x$ gives
\begin{equation}
\alpha_1\,\mathrm{P}\!\!\int_{-a}^{a}\frac{\rho(y)}{x-y}\,dy+\pi^2\alpha_2\rho\rho'=0 .
\end{equation}
Try $\rho=K\sqrt{a^2-x^2}$. The function $\pi(z-\sqrt{z^2-a^2})$ decays at infinity and has the same jump across $[-a,a]$ as $\int\sqrt{a^2-y^2}/(z-y)\,dy$, so the two are equal. Averaging over both sides of the cut gives the principal value $\pi x$. The balance becomes $\alpha_1K\pi x=\pi^2\alpha_2K^2x$, so $K=1/(\pi s^2)$. Then $N=\pi Ka^2/2=a^2/(2s^2)$, and
\begin{equation}
w\to2a=s\sqrt{8N},\qquad \frac{w}{N-1}\to s\sqrt{\frac8N},\qquad \frac{1}{\rho(0)}=\frac{\pi s}{\sqrt{2N}} .
\end{equation}
Both powers in (\ref{est}) are confirmed. The prefactor of the estimate is low by the factor $\pi/\sqrt{12}=0.907$.

The approach to the limit is slow. The last step lies inside $a$ by a distance $\delta$ over which the density adds up to about one step: $K\sqrt{2a}\,\delta^{3/2}\sim1$. This gives $\delta/a\sim N^{-2/3}$. The ratio $w/(s\sqrt{8N})$ is 0.768, 0.948 and 0.989 for $N=10$, 100 and 1000; its distance from one falls about 4.5-fold per decade, close to $10^{2/3}=4.6$. The effective width exponent is accordingly 0.65 between $N=10$ and 20, and 0.506 between 1000 and 2000.

\subsection*{(d) Ten steps on GaN}

The biaxial misfit stress is $\sigma=E_Y\varepsilon/(1-\nu)=1.8725\times0.01/0.8=0.0234$ eV/\AA$^3$. Then
\begin{align}
F&=0.02341\times2.6=0.0609\ \text{eV/\AA}^2,\\
c&=\frac{2\times0.96}{\pi\times1.8725}=0.326\ \text{\AA}^3/\text{eV},\\
\alpha_1&=0.3264\times0.06085^2=1.21\times10^{-3}\ \text{eV/\AA},\\
s&=\sqrt{0.5/(1.2087\times10^{-3})}=20.3\ \text{\AA}.
\end{align}
The uniform estimate, with the finite sum $S$, gives a spacing of 15.2 \AA\ and a width of 137 \AA. The Hermite zeros give a mean spacing of 15.5 \AA\ (1.55 nm) and a width of 140 \AA\ (14.0 nm). The gaps grow from 13.9 \AA\ at the centre to 18.4 \AA\ at the edge. The limiting law $s\sqrt{8N}$ would give 182 \AA, which is 30\% above the true width of the model at this $N$.

\begin{center}
\begin{tabular}{cccc}
\hline
$N$ & width (\AA) & mean spacing (\AA) & smallest gap (\AA)\\
\hline
5 & 82.2 & 20.5 & 19.5\\
10 & 139.8 & 15.5 & 13.9\\
20 & 219.1 & 11.5 & 10.0\\
40 & 329.4 & 8.4 & 7.1\\
\hline
\end{tabular}

Equilibrium bunches at fixed $s=20.3$ \AA.
\end{center}

\paragraph{Thermal wandering.} With $\tau=k_BT=0.112$ eV, the Boltzmann sum over step paths is that of quantum particles in imaginary time, with $\beta$ as mass and $\tau$ in place of $\hbar$. For $N$ steps on a ring of length $L$, with $q=\pi/L$ and $x_{ij}=x_i-x_j$, take $\psi=\prod_{i<j}|\sin qx_{ij}|^\lambda$. Differentiating twice,
\begin{equation}
-\sum_i\frac{\partial_i^2\psi}{\psi}=\sum_i\Bigl[\lambda q^2\sum_{j\ne i}\frac{1}{\sin^2qx_{ij}}-\lambda^2q^2\Bigl(\sum_{j\ne i}\cot qx_{ij}\Bigr)^2\Bigr].
\end{equation}
In the square, $\cot^2=\sin^{-2}-1$, and the mixed products add up to $-2$ per triple of steps, because $\cot A\cot B+\cot B\cot C+\cot C\cot A=1$ when $A+B+C=0$. The result is
\begin{equation}
-\sum_i\frac{\partial_i^2\psi}{\psi}=-2\lambda(\lambda-1)\sum_{i<j}\frac{q^2}{\sin^2qx_{ij}}+\frac{\lambda^2q^2N(N^2-1)}{3}.
\end{equation}
Multiplied by $\tau^2/(2\beta)$, the first term cancels the repulsion, summed over periodic images, if $\lambda(\lambda-1)=\alpha_2\beta/\tau^2$. The nodeless $\psi$ is then the ground state. For large $N$ its energy per unit length is $\pi^2\tau^2\lambda^2\rho^3/(6\beta)$, so wandering replaces $\alpha_2$ by $\tau^2\lambda^2/\beta$. Here $\lambda=3.37$ and the new value is 0.71 eV\,\AA. Since $w\propto\sqrt{\alpha_2}$, the width grows by a factor 1.19, to about 167 \AA. Using this dense-array result inside ten steps is an estimate, and it runs low at small $N$: the ground state of ten wandering steps with both interactions has a mean width of about 172 \AA\ (factor 1.23), and for two steps the factor is 1.33. Each gap also fluctuates thermally by about 4 to 6 \AA\ (root mean square), as much as the whole change of the cold gaps from centre to edge.

\paragraph{Other bunches.} For bunches repeated at distance $L$, the images of a step at relative position $r$ pull outward with reduced force $2r\sum_m(mL)^{-2}=\pi^2r/(3L^2)$. Summed over the bunch this is $\pi^2Nx_i/(3L^2)$. By (\ref{st}), attraction and repulsion on step $i$ both have magnitude $x_i$; a dilation by $1+b$ scales them by $1-b$ and $1-3b$, leaving a restoring force $2bx_i$. Hence $b=\pi^2Ns^2/(6L^2)$ in ordinary units. A miscut of $0.5^\circ$ puts ten-step bunches 2979 \AA\ apart, and $b=8\times10^{-4}$: the internal shape of the bunch is unaffected to good accuracy. The bunches still attract one another, so an evenly spaced array is unstable to merging, and $N$ itself is not fixed by this equilibrium calculation.

\paragraph{The real film.} A strain near 1\% is roughly that of coherent GaN on AlGaN with somewhat under half aluminium. GaN is elastically hexagonal, not isotropic. Typical constants $C_{11}=390$, $C_{12}=145$, $C_{13}=106$, $C_{33}=398$ and $C_{44}=105$ GPa give a biaxial modulus $C_{11}+C_{12}-2C_{13}^2/C_{33}=479$ GPa, against $E_Y/(1-\nu)=375$ GPa used here, while the surface compliance $c$ falls by only 5\%. With these constants $s$ is 16.3 \AA\ and the cold ten-step bunch is 112 \AA\ wide, so the isotropic value of 140 \AA\ is too large by about a quarter. The model takes all steps as identical. On wurtzite GaN(0001), successive steps half a cell high can differ in structure, depending on their direction; the force--dipole terms of part (a) then no longer cancel, and the gaps can alternate instead of following the Hermite zeros. The values of $\alpha_2$ and $\beta$ are not measured properties of GaN; doubling $\alpha_2$ alone widens the cold bunch by $\sqrt2$. Real films can relax through misfit dislocations. A Matthews--Blakeslee estimate at 1\% strain gives a critical thickness of roughly 40 to 170 \AA, depending on the slip system, while bunches of 10, 20 and 40 steps are 26, 52 and 104 \AA\ high, so a film carrying the larger bunches may not stay coherent. Since $w\propto1/\sigma$, losing 10\% of the strain at fixed $\alpha_2$ widens the bunch to 155 \AA. For ten steps the largest slope is 0.19 and the lattice spacing is 0.23 of the central gap (0.37 and 0.45 for forty steps), so higher force multipoles and nonlinear elasticity need not be negligible. For example, moving the dipole of every step sideways from its line force by half a lattice spacing changes the cold width by less than 10\%, and a full spacing narrows it by about 19\% or widens it by about 15\%, depending on the direction of the shift. Nonlinear elasticity is not computed here. The formula for the central gap reaches the lattice spacing at $N\approx200$ (about 130 with the hexagonal constants), and the continuum step model must fail well before that. Growth kinetics, which can also bunch steps, lies outside this equilibrium calculation. Further digits are in the numerical output below.

\section*{Computed results}
\begin{verbatim}
Young modulus (rough, GaN): 300 GPa = 1.8725 eV/A^3
Poisson ratio (rough): 0.20; misfit strain: 0.010
step height (rough): 2.6 A; lattice spacing (rough): 3.2 A
repulsion alpha2 (model): 0.50 eV A
step stiffness (model): 0.20 eV/A
growth temperature (rough): 1300 K; kT = 0.1120 eV
miscut: 0.5 degree; steps in bunch N = 10
misfit stress: 0.02341 eV/A^3
line force F: 0.06085 eV/A^2
compliance c: 0.3264 A^3/eV
force dipole D: 1.2377 eV/A
attraction alpha1: 1.2087e-03 eV/A
length s: 20.34 A
exact width: 139.8 A = 13.98 nm
exact mean spacing: 15.53 A = 1.553 nm
central gap: 13.95 A; edge gap: 18.37 A
rms half-width: 43.14 A
uniform estimate, spacing: 15.20 A
uniform estimate, width: 136.8 A
large-N law s*sqrt(8N) at this N: 181.9 A
large-N central gap at this N: 14.29 A
limit ratio, uniform/exact spacing: 0.9069
N=5: width 82.2 A, mean spacing 20.54 A, smallest gap 19.50 A
N=10: width 139.8 A, mean spacing 15.53 A, smallest gap 13.95 A
N=20: width 219.1 A, mean spacing 11.53 A, smallest gap 9.98 A
N=40: width 329.4 A, mean spacing 8.45 A, smallest gap 7.10 A
exponents N=10 to 20: width 0.6488, mean spacing -0.4292
exponents N=100 to 200: width 0.5286, mean spacing -0.4787
exponents N=1000 to 2000: width 0.5061, mean spacing -0.4946
width / (s*sqrt(8N)) at N=10: 0.7683
width / (s*sqrt(8N)) at N=100: 0.9480
width / (s*sqrt(8N)) at N=1000: 0.9885
largest deviation, minimized steps from Hermite zeros: 2.3e-14 s
thermal exponent lambda: 3.367
thermal alpha2: 0.711 eV A
thermal widening factor (estimate): 1.193
width with thermal widening (estimate): 167 A
distance between bunches: 2979 A
relative dilation by neighbouring bunches: 7.67e-04
periodic test at L=200 s: direct 4.119e-04, law 4.112e-04
largest slope: 0.186 = 10.6 degree
lattice spacing / central gap: 0.229
width after 10 percent strain relaxation: 155.3 A
N at which central gap equals lattice spacing: 199
\end{verbatim}
